# Image energy of a charge near undoped graphene

## Result

**Theorem.** Let a static point charge $Q$ stand in vacuum at height $d$ above a freestanding, undoped graphene sheet at zero temperature. In linear static random-phase response its image energy is

$$
W(d)=-P\,\frac{Q^2}{16\pi\varepsilon_0 d},\qquad P=\frac{g}{1+g},\qquad g=\frac{e^2}{8\varepsilon_0\hbar v}=\frac{\pi}{2}\alpha ,
$$

where $v$ is the speed of the Dirac electrons and $\alpha=e^2/(4\pi\varepsilon_0\hbar v)$. The factor $P$ does not depend on $d$. For $v=1.0\times10^6$ m/s it is 0.77; a perfect conductor has $P=1$.

More generally, let the charge lie in a medium of relative permittivity $\epsilon_1$ filling $z>0$, with the sheet at $z=0$ and a medium $\epsilon_2$ behind it. Then

$$
W(d)=-R\,\frac{Q^2}{16\pi\varepsilon_0\epsilon_1 d},\qquad
R=\frac{\epsilon_2+2g-\epsilon_1}{\epsilon_2+2g+\epsilon_1}.
$$

**Assumptions.**

1. The mobile electrons have energies $\pm\hbar v k$ in four identical species (two spins, two valleys). The lower cone is full and the upper one empty. The potential is smooth on the atomic scale, so it does not mix valleys; this needs $d$ well above the bond length.
2. The response is linear in the total potential, and the electrons interact only through that potential. This is the random-phase approximation.
3. The charge is at rest, and the sheet is infinite and infinitely thin.

The number 0.77 is therefore not universal: it depends on $v$ and on the surroundings. SI units are used, with the Fourier convention $f(\mathbf r)=\int\frac{d^2q}{(2\pi)^2}e^{i\mathbf q\cdot\mathbf r}f(\mathbf q)$ in the plane.

## The response of the electrons

Let $U$ be the total potential energy of an electron and $\delta n$ the change of electron density. Define $\chi>0$ by $\delta n(\mathbf q)=-\chi(q)U(\mathbf q)$.

**Lemma 1.** Under assumptions 1 and 2, $\chi(q)=q/(4\hbar v)$.

**Proof.** For one species the states are plane waves with spinors $(1,\pm e^{i\varphi})/\sqrt2$, where $\varphi$ is the direction of $\mathbf k$. Between a lower state at $\mathbf k$ and an upper state at $\mathbf k'$, at angle $\theta=\varphi'-\varphi$, the squared overlap is

$$
\left|\tfrac12\left(1-e^{-i\theta}\right)\right|^2=\tfrac12(1-\cos\theta).
$$

Apply $U(\mathbf r)=u\,(e^{i\mathbf q\cdot\mathbf r}+e^{-i\mathbf q\cdot\mathbf r})$. To first order, a filled state at $\mathbf k$ acquires upper-cone components at $\mathbf k\pm\mathbf q$, with amplitudes

$$
a_\pm=-\frac{u\,\langle \mathbf k\pm\mathbf q,+|\mathbf k,-\rangle}{\hbar v\,(k+|\mathbf k\pm\mathbf q|)} .
$$

The brackets here denote spinor overlaps. Mixing among filled states does not change the density, because the contributions of each pair cancel.

The coefficient of $e^{i\mathbf q\cdot\mathbf r}$ in the density contains one term from $a_+$ and one from $a_-^*$. Each is $-u$ times a squared overlap divided by an energy gap. The two terms become equal after summation over $\mathbf k$, since $\mathbf k\to-\mathbf k$ exchanges them. Their factor 2 cancels the $\tfrac12$ in the overlap. With four species and $\mathbf k'=\mathbf k+\mathbf q$,

$$
\chi(q)=4\int\frac{d^2k}{4\pi^2}\,\frac{1-\cos\theta}{\hbar v(k+k')} .
$$

The lengths $k$ and $k'$ are the distances of a point from two foci separated by $q$. This suggests elliptic coordinates, with $0\le m<\infty$ and $0\le\nu<2\pi$:

$$
k+k'=q\cosh m,\qquad k-k'=q\cos\nu .
$$

The area element and the product of the lengths are

$$
d^2k=\frac{q^2}{4}(\cosh^2m-\cos^2\nu)\,dm\,d\nu,\qquad
kk'=\frac{q^2}{4}(\cosh^2m-\cos^2\nu).
$$

The law of cosines, $q^2=k^2+k'^2-2kk'\cos\theta$, gives

$$
1-\cos\theta=\frac{q^2-(k-k')^2}{2kk'}=\frac{q^2\sin^2\nu}{2kk'} .
$$

Hence $d^2k\,(1-\cos\theta)=\tfrac12q^2\sin^2\nu\,dm\,d\nu$, and the integral factorizes:

$$
\chi(q)=\frac{1}{\pi^2\hbar v}\,\frac{q}{2}
\int_0^{2\pi}\!\sin^2\nu\,d\nu\int_0^\infty\!\frac{dm}{\cosh m}
=\frac{q}{2\pi^2\hbar v}\cdot\pi\cdot\frac{\pi}{2}=\frac{q}{4\hbar v}.
$$

The last integral is $[2\arctan e^m]_0^\infty=\pi/2$. $\square$

The power of $q$ has a simple origin. Undoped massless electrons at zero temperature have no length of their own, so $\hbar v\chi$, an inverse length, must be proportional to $q$. The integral supplies the coefficient $1/4$.

The coefficient was also tested without perturbation theory, by diagonalizing the Dirac Hamiltonian in a potential $U\cos qx$ and summing the density of the filled states. For $U=0.1\,\hbar vq$ this gave $\hbar v\chi/q=0.2503$.

## Screening by the sheet

**Lemma 2.** For each in-plane wavevector, the potential induced on the charge side is

$$
\phi_{\rm ind}(q,z)=-R\,\frac{Q}{2\varepsilon_0\epsilon_1q}\,e^{-q(z+d)},\qquad z>0 .
$$

**Proof.** Away from the charge and the sheet, the Poisson equation reads $\phi''=q^2\phi$. Put $S=Q/(2\varepsilon_0\epsilon_1q)$. The solution that decays on both sides and has the correct source at $z=d$ is

$$
\phi=\begin{cases}S e^{-q|z-d|}+Be^{-qz},& z>0,\\ Ae^{qz},& z<0.\end{cases}
$$

Continuity at the sheet requires $A=Se^{-qd}+B$.

The second condition comes from the sheet charge $\sigma$. An electron has charge $-e$, so $U=-e\phi$ and $\delta n=+e\chi\phi$. Therefore $\sigma=-e\,\delta n=-e^2\chi\phi$: a positive potential attracts electrons. Lemma 1 and the definition of $g$ give

$$
e^2\chi=\frac{e^2q}{4\hbar v}=2g\,\varepsilon_0q .
$$

Gauss's law equates the jump of the normal displacement to $\sigma$:

$$
-\varepsilon_0\epsilon_1\phi'(0^+)+\varepsilon_0\epsilon_2\phi'(0^-)=-2g\,\varepsilon_0qA .
$$

Here $\phi'(0^+)=q(Se^{-qd}-B)$ and $\phi'(0^-)=qA$. Dividing by $\varepsilon_0q$ and inserting $B=A-Se^{-qd}$ gives

$$
-\epsilon_1(2Se^{-qd}-A)+\epsilon_2A=-2gA ,
$$

so that

$$
A=\frac{2\epsilon_1}{\epsilon_1+\epsilon_2+2g}\,Se^{-qd},\qquad
B=A-Se^{-qd}=-R\,Se^{-qd}.
$$

The term $Be^{-qz}$ is the induced potential. $\square$

For the freestanding sheet $A=Se^{-qd}/(1+g)$. The sheet divides the potential in its own plane by $1+g$ at every wavevector. The Coulomb interaction in a plane varies as $1/q$ and the response as $q$, so their product has no scale.

## Proof of the theorem

Transform the induced potential back to real space on the axis through the charge:

$$
\phi_{\rm ind}(0,z)=\int_0^\infty\frac{q\,dq}{2\pi}\,\phi_{\rm ind}(q,z)
=-\frac{RQ}{4\pi\varepsilon_0\epsilon_1}\int_0^\infty e^{-q(z+d)}dq
=-\frac{RQ}{4\pi\varepsilon_0\epsilon_1(z+d)} .
$$

This is the potential of a point charge $-RQ$ at $z=-d$. With the image held in place, the force on $Q$ is

$$
F(d)=-Q\left.\frac{\partial\phi_{\rm ind}}{\partial z}\right|_{z=d}
=-\frac{RQ^2}{16\pi\varepsilon_0\epsilon_1d^2}.
$$

A negative force points toward the sheet. The energy is the work done against this force in bringing the charge slowly from infinity:

$$
W(d)=-\int_\infty^dF(s)\,ds=-\frac{RQ^2}{16\pi\varepsilon_0\epsilon_1d}.
$$

This is half of $Q\phi_{\rm ind}(0,d)$, because the image grows nearer as the charge approaches. Setting $\epsilon_1=\epsilon_2=1$ gives $R=2g/(2+2g)=P$. $\square$

## Remarks on the result

**Where the induced charge sits.** For the freestanding sheet, $\sigma(q)=-2g\varepsilon_0qA=-PQe^{-qd}$. Differentiating $\int_0^\infty J_0(qr)e^{-qd}dq=(r^2+d^2)^{-1/2}$ with respect to $d$ gives

$$
\sigma(r)=-\frac{PQ\,d}{2\pi(r^2+d^2)^{3/2}} .
$$

The charge within radius $\rho$ is $-PQ\,(1-d/\sqrt{\rho^2+d^2})$, which tends to $-PQ$ and not to $-Q$. An isolated sheet stays neutral, so in a large finite sheet the compensating $+PQ$ lies at distances comparable with the sheet size. Its potential at $Q$ vanishes as the sheet grows.

**Why the distance law survives.** For a freestanding sheet with any response $\chi(q)$, the same steps with $x=2qd$ give

$$
P(d)=\int_0^\infty dx\,e^{-x}\left[1-\frac1{\epsilon(q)}\right],\qquad
\epsilon(q)=1+\frac{e^2\chi(q)}{2\varepsilon_0q},\quad q=\frac{x}{2d}.
$$

Two other sheets show what is special about graphene.

- In a two-dimensional metal $\chi$ is constant at small $q$, so $\epsilon=1+q_s/q$. At large distance $1/\epsilon\approx x/(2q_sd)$ and $P\approx1-1/(2q_sd)$. The full metallic image is recovered.
- In an insulating sheet $\chi\propto q^2$ at small $q$, so $\epsilon=1+qr_0$ with a polarization length $r_0$. Then $P\approx r_0/(2d)$ at large distance, and the energy falls as $1/d^2$.

Undoped graphene lies between them: its $\epsilon$ is constant, and so is $P$.

**Strength of the coupling.** For $g\ll1$, $P\approx g$, and the image is weak. For $g\gg1$, $P\approx1-1/g$, and the sheet approaches a perfect conductor. Slower electrons screen better because a smaller energy gap separates states of given wavevectors.

**The sign between two media.** The charge is repelled when $\epsilon_1>\epsilon_2+2g$. Graphene then adds less polarization than is lost by replacing the medium $\epsilon_1$ behind the interface with $\epsilon_2$.

## Worked example

Take a singly charged potassium ion 2 nm from suspended graphene, with $v=1.0\times10^6$ m/s, a rough typical value. Then $\hbar v=0.6582$ eV nm and $e^2/(4\pi\varepsilon_0)=1.440$ eV nm, so

$$
\alpha=\frac{1.440}{0.6582}=2.188,\qquad g=\frac{\pi}{2}\times2.188=3.436,\qquad P=\frac{3.436}{4.436}=0.775 .
$$

The energy is

$$
W=-0.775\times\frac{1.440\ \text{eV nm}}{4\times2\ \text{nm}}=-0.139\ \text{eV},
$$

against $-0.180$ eV for a perfect conductor. The force per unit charge is $0.139/2=0.070$ V/nm, or 0.70 MV/cm. At 10 nm the model gives $-0.028$ eV, one fifth of the value at 2 nm. Within a radius of 10 nm, five times the height, the ion at 2 nm induces $-0.62\,Q$ of the eventual $-0.77\,Q$.

**On an oxide.** With silicon dioxide ($\epsilon_2=3.9$) behind the sheet and the charge in vacuum,

$$
R=\frac{3.9+6.87-1}{3.9+6.87+1}=0.83 .
$$

The bare oxide would give 0.59. The two contributions do not add, because each screens the field that acts on the other.

**Inside silicon.** For a charge in silicon (relative permittivity about 12; the calculation uses the input $\epsilon_1=11.7$), with graphene on its surface and vacuum beyond,

$$
R=\frac{1+6.87-11.7}{1+6.87+11.7}=-0.20 .
$$

At 2 nm the energy is $+0.003$ eV, whereas a perfect metal contact would give $-0.015$ eV. In this model the usual image lowering of a contact barrier is absent. The conclusion is limited to undoped graphene at zero temperature in direct contact with the silicon. It is fragile: at 300 K thermal carriers in the sheet already make the energy at 2 nm slightly negative (an averaged $R$ of $+0.03$), although the force there is still repulsive, with about three quarters of its zero-temperature strength.

## Where the result fails

**Temperature.** At 300 K the thermal length $\hbar v/k_BT$ is 25 nm, far above the height of 2 nm. Nevertheless $P$ rises from 0.775 to 0.835 at 2 nm, and to 0.92 at 10 nm.

The reason lies at small wavevectors. Put $t=k_BT/\hbar v$ and $q=ts$. Since $t$ is now the one inverse length of the electrons, $\epsilon$ depends on $s$ alone, and the change of $P$ is

$$
\delta P=2td\int_0^\infty ds\,e^{-2tds}\left[\frac1{1+g}-\frac1{\epsilon(s)}\right].
$$

For $s\ll1$ thermal carriers screen like a metal and $1/\epsilon\to0$. For $s\gg1$ the thermally altered states number of order $t^2$ per area and respond with energy denominators of order $\hbar vq$. They change $\epsilon$ by at most order $1/s^2$, so the integral converges even without the exponential.

The correction therefore starts linearly in $d/(\hbar v/k_BT)$, with no higher power to suppress it. Here $2td=4/25.5=0.16$. The linear term alone would give $\delta P=0.08$; higher orders reduce it to 0.06. A $\delta P$ proportional to $d$ adds a constant to $W$, so to this order the force is unchanged. With all orders kept, 300 K raises the force at 2 nm by only 2%, against 8% for the energy.

**Doping.** A residual density of $10^{11}$ cm$^{-2}$ at zero temperature gives $1/k_F=18$ nm, with $P=0.83$ at 2 nm and 0.92 at 10 nm. The argument is the same, with $k_F$ in place of $t$. Far beyond $1/k_F$ the image becomes metallic.

**Velocity.** Exchange with the filled cone raises $v$ at small $k$. For a state in the upper cone the exchange energy contains (with the opposite sign in the lower cone) $\tfrac12\int\frac{d^2p}{4\pi^2}V(|\mathbf k-\mathbf p|)\cos\theta$, with $V(q)=2\pi\alpha\hbar v/q$. For $p\gg k$, $1/|\mathbf k-\mathbf p|\approx(1/p)[1+(k/p)\cos\theta]$, and the angular average of $\cos^2\theta$ is $\tfrac12$. The result is $\tfrac{\alpha}{4}\hbar vk\int dp/p$, a logarithm.

For a rough screened estimate, replace $\alpha$ by $\alpha/(1+g)=0.493$ and let $p$ run from $1/(2d)$ to the inverse bond length (about 0.14 nm; the calculation uses the input 0.142 nm). At 2 nm this multiplies $v$ by $1+0.123\ln28=1.41$ and lowers $P$ to 0.71. With the constant that accompanies the logarithm and the same cutoffs, the slope of the energy rises by a factor 1.40 and the ratio of energy to $k$ by 1.52; used for $v$, these would give $P=0.71$ and 0.69. A measured $v$ may already contain part of this increase, so the estimate may count it twice.

**Nonlinear response.** Beneath a unit charge the screened potential energy has magnitude $U_0=\alpha\hbar v/[(1+g)d]$, so $U_0d/\hbar v=0.49$ at any height. At fixed $v$, moving the charge away does not make the response more linear.

The mean wavevector under the weight $e^{-2qd}$ is $1/(2d)$, for which $U_0/(\hbar vq)=0.99$. In a cosine potential of amplitude $0.49\,\hbar vq$ the computed density response exceeds the linear one by 3%; at $0.99\,\hbar vq$ it exceeds it by 17%. These figures belong to the cosine potential. They are not corrections to $W$, since the potential of a point charge has another shape; the nonlinear part of $W$ was not computed.

The $1/d$ form itself does not rest on linearity. If all lengths are scaled by $\lambda$, the kinetic and Coulomb energies of massless electrons both scale as $1/\lambda$. Apart from the logarithmic dependence on the atomic cutoff, the energy must then be a constant over $d$. The constant is no longer $P$ times the classical value.

**Set beside a real sheet.** Suspended graphene at room temperature breaks the assumptions of zero temperature and exact neutrality. For the ion at 2 nm, either 300 K or the assumed residual density alone raises $P$ by 0.05 to 0.06, while the rough velocity estimate lowers it by about 0.07. These changes were computed one at a time and need not add.

Smaller effects were sized with assumed lengths. Polarization of the deeper sigma bands, with a screening length of 0.2 nm, changes $P$ by less than 0.003. Moving the image plane 0.1 nm toward the ion raises $|W|$ by 5%. The ion's thermal speed, about 440 m/s, is $4\times10^{-4}$ of $v$, which supports the static treatment.

At 2 nm the value 0.77 thus describes the ideal sheet; for a real one, each effect sized here shifts it by about 10% or less, some upward and some downward, so that they partly cancel. Nonlinear response and correlations beyond the random-phase approximation are not included in that figure. At 10 nm and 300 K, with $v$ kept at $1.0\times10^6$ m/s, $P=0.92$ is already closer to the metallic value 1 than to 0.77; a larger $v$ would lower it. In a graphene–silicon contact, charge transfer can dope the sheet; the small repulsion found above should not be used there without recalculating $R$ for the actual density and temperature.

The main values are in the numerical output.

## Values computed for the example and the checks

```
Dirac speed v = 1.00e+06 m/s
hbar v = 0.6582 eV nm
e^2/(4 pi eps0) = 1.4400 eV nm
coupling alpha = 2.1877
g = 3.4364
dielectric constant 1+g = 4.4364
image prefactor P = 0.7746
chi*hbar*v/q, diagonalization, U=0.1 hbar v q: 0.25031
d =  1.0 nm: W = -0.2788 eV, perfect conductor -0.3600 eV
d =  2.0 nm: W = -0.1394 eV, perfect conductor -0.1800 eV
d =  5.0 nm: W = -0.0558 eV, perfect conductor -0.0720 eV
d = 10.0 nm: W = -0.0279 eV, perfect conductor -0.0360 eV
force per charge at 2.0 nm = 0.697 MV/cm
induced charge inside r = 10 nm: -0.6227 Q
permittivities: SiO2 3.9, Si 11.7
R, vacuum side, graphene on SiO2 = 0.8301
R, same, bare SiO2 = 0.5918
R, charge inside Si, graphene then vacuum = -0.1955
image energy in Si at 2.0 nm = +0.00301 eV
same with perfect metal contact = -0.01538 eV
Neglected effects:
thermal length hbar v/kT at 300 K = 25.46 nm
P at 300 K: 0.8354 at 2.0 nm, 0.9227 at 10 nm
density 1e+11 cm^-2: 1/kF = 17.84 nm
P with this density: 0.8267 at 2.0 nm, 0.9182 at 10 nm
rough velocity enhancement at 2.0 nm = 1.412
P with enhanced velocity = 0.7088
P with sigma length 0.2 nm = 0.7771
|W| factor for plane shift 0.1 nm = 1.0526
K+ thermal speed = 437.5 m/s, ratio to v = 4.37e-04
nonlinearity parameter alpha/(1+g) = 0.4931
response/linear at U = 0.493 hbar v q: 1.0326
response/linear at U = 0.986 hbar v q: 1.1658
```
